# Charge Compensation of a Polar Wurtzite Oxide Surface: verification in Python

```python
"""Charge reduction that stabilises a bilayer-terminated polar wurtzite slab.

Result under test: planes of charge -sigma, +sigma with alternating gaps
short and long = 3*short have a bounded potential step only if the outer
planes lose delta = sigma*short/(short+long) = sigma/4 in magnitude.
The outermost gap is the short one; n is the number of bilayers.
Gaussian units: a sheet of density q has potential -2*pi*q*|z|.
The internal parameter u is the axial bond length divided by c.
The example is a ZnO film with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

pi = np.pi


def slab(n, short, long, delta, sigma=1.0, inward=0.0):
    """Heights and charges of planes, anion plane at the bottom."""
    base = np.arange(n) * (short + long)
    z = np.column_stack((base, base + short)).ravel()
    q = np.tile([-sigma, sigma], n).astype(float)
    q[0] += delta
    q[-1] -= delta
    z[0] += inward
    z[-1] -= inward
    return z, q


def potential_step(planes):
    """Potential above minus below, by summing sheet potentials."""
    z, q = planes
    margin = z[-1] - z[0]
    above, below = z[-1] + margin, z[0] - margin
    return -2*pi*np.sum(q*(abs(above - z) - abs(below - z)))


def step_growth(short, long, delta, sigma=1.0, inward=0.0):
    return (potential_step(slab(9, short, long, delta, sigma, inward))
            - potential_step(slab(8, short, long, delta, sigma, inward)))


def sheet_energy(planes):
    """Electrostatic energy per area from all pairs of sheets."""
    z, q = planes
    return -pi*np.sum(np.outer(q, q)*abs(z[:, None] - z[None, :]))


# Plane spacings from the bonds of a regular tetrahedron
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bonds = bonds/np.sqrt(3)
heights = bonds @ bonds[0]
spacing_ratio = heights[0]/abs(heights[1])
assert np.allclose(heights[1:], heights[1])
assert abs(spacing_ratio - 3) < 1e-12

# Reduction that stops growth of the potential step, for both cuts
reduction = brentq(lambda d: step_growth(1, spacing_ratio, d), 0, 1)
other_cut = brentq(lambda d: step_growth(spacing_ratio, 1, d), 0, 1)
relaxed = brentq(lambda d: step_growth(1, 3, d, inward=0.3), 0, 1)
assert abs(reduction - 1/4) < 1e-9
assert abs(other_cut - 3/4) < 1e-9
assert abs(relaxed - 1/4) < 1e-9
for n in (1, 2, 5, 20):
    root = brentq(lambda d: potential_step(slab(n, 1, 3, d)), 0, 2)
    assert abs(root - n/(4*n - 3)) < 1e-9
    assert abs(potential_step(slab(n, 1, 3, 0.25)) - 3*pi) < 1e-9
u_real = 0.382
real_reduction = brentq(
    lambda d: step_growth(0.5 - u_real, u_real, d), 0, 1)
assert abs(real_reduction - (1 - 2*u_real)) < 1e-9


# Energy added per bilayer has its minimum at the same reduction
def energy_growth(d):
    return sheet_energy(slab(7, 1, 3, d)) - sheet_energy(slab(6, 1, 3, d))


best = minimize_scalar(energy_growth, bounds=(0, 1), method="bounded")
assert abs(best.x - 0.25) < 1e-5
for d in (0.0, 0.1, 0.6):
    assert abs(energy_growth(d) - 2*pi*((1 - d)**2 + 3*d**2)) < 1e-8
    excess = energy_growth(d) - energy_growth(0.25)
    assert abs(excess - 8*pi*(d - 0.25)**2) < 1e-8

# Point ions of charge +-2 on the ideal wurtzite lattice (a = 1), with or
# without one ion in four missing from each outer plane. A Gaussian
# envelope of width L makes the sums finite; L is extrapolated to infinity.
c_ideal = np.sqrt(8/3)
cell_area = np.sqrt(3)/2


def ion_step(n, vacancies):
    top = (n - 1)*c_ideal/2 + c_ideal/8
    above, below = top + 3.0, -3.0
    widths = np.array([10.0, 20.0, 40.0, 80.0])
    values = []
    for width in widths:
        m = int(6*width)
        i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
        missing = (i % 2 == 0) & (j % 2 == 0)
        total = 0.0
        for k in range(n):
            for kind, charge in ((0, -2.0), (1, 2.0)):
                site = (1 + (k + kind) % 2)/3
                x = (i + site) + (j + site)/2
                y = (j + site)*np.sqrt(3)/2
                rho2 = x*x + y*y
                weight = charge*np.exp(-rho2/width**2)
                outer = (k == 0 and kind == 0) or (k == n-1 and kind == 1)
                if vacancies and outer:
                    weight[missing] = 0.0
                z = k*c_ideal/2 + kind*c_ideal/8
                total += np.sum(weight/np.sqrt(rho2 + (above - z)**2))
                total -= np.sum(weight/np.sqrt(rho2 + (below - z)**2))
        values.append(total)
    limit = np.polyfit(1/widths, values, 3)[-1]
    return limit/(4*pi*(2/cell_area)*c_ideal/8)


ion_bare = [ion_step(n, False) for n in (2, 3)]
ion_vacant = [ion_step(n, True) for n in (2, 3)]
# tolerance covers the remaining extrapolation error in 1/L
assert np.allclose(ion_bare, [2, 3], atol=0.01)
assert np.allclose(ion_vacant, [0.75, 0.75], atol=0.01)

# ZnO example: lengths in cm, charges in esu, voltages converted to V
a_nm, c_nm, gap_eV, eps, mass_ratio, temp = 0.325, 0.52, 3.4, 8.5, 0.28, 300
e_esu = const.e*const.c*10
statvolt = const.c*1e-6
area = np.sqrt(3)/2*(a_nm*1e-7)**2
short = c_nm*1e-7/2/(1 + spacing_ratio)
long = spacing_ratio*short
sigma = 2*e_esu/area
to_uC = const.e*1e6/e_esu
delta = reduction*sigma
bare_volt = step_growth(short, long, 0.0, sigma)*statvolt
bare_field = bare_volt/(short + long)
field_SI = (2*const.e/(area*1e-4))/4/const.epsilon_0
assert abs(bare_field*100/field_SI - 1) < 1e-6
gap_thickness = gap_eV*eps/bare_field*1e7

# Film of finite thickness: zero step, and step equal to the gap
n_film = 38
film_nm = ((n_film - 1)*(short + long) + short)*1e7


def film_volt(fraction):
    planes = slab(n_film, short, long, fraction*sigma, sigma)
    return potential_step(planes)*statvolt/eps


film_zero = brentq(film_volt, 0, 1)
film_gap = brentq(lambda f: film_volt(f) - gap_eV, 0, 1)
shift = eps*gap_eV/statvolt/(4*pi*sigma*short*(4*n_film - 3))
assert abs(film_zero - film_gap - shift) < 1e-9

# Vacancies fixed at one quarter in a crystal with non-ideal u
short_r, long_r = (0.5 - u_real)*c_nm*1e-7, u_real*c_nm*1e-7
left_sigma = (reduction - real_reduction)*sigma
left_field = -step_growth(short_r, long_r, delta, sigma)*statvolt
left_field /= (short_r + long_r)*eps
assert abs(left_field/(4*pi*left_sigma*statvolt/eps) - 1) < 1e-6
left_thickness = gap_eV/left_field*1e7
left_density = left_sigma/e_esu
full_density = delta/e_esu

# Tunnelling exponent through a triangular barrier as high as the gap
mass = mass_ratio*const.m_e
gap_J = gap_eV*const.e
force = const.e*left_field*100
kappa = np.sqrt(2*mass*gap_J)/const.hbar
exponent = 2*kappa*gap_J/force*quad(lambda s: np.sqrt(1 - s), 0, 1)[0]
closed = 4*np.sqrt(2*mass)*gap_J**1.5/(3*const.hbar*force)
assert abs(exponent/closed - 1) < 1e-7


# Two-dimensional Fermi energy, checked by counting states in a unit box
def fermi_energy(density, hbar, m):
    return pi*hbar**2*density/m


radius = 300
ii, jj = np.meshgrid(np.arange(-radius, radius + 1),
                     np.arange(-radius, radius + 1))
states = 2*np.count_nonzero(ii**2 + jj**2 <= radius**2)
edge = (2*pi*radius)**2/2
# tolerance: lattice points near the rim of the counting circle
assert abs(fermi_energy(states, 1, 1)/edge - 1) < 2e-3
fermi_full = fermi_energy(full_density*1e4, const.hbar, mass)/const.e
fermi_left = fermi_energy(left_density*1e4, const.hbar, mass)/const.e

print(f"long/short spacing ratio, ideal tetrahedra: {spacing_ratio:.4f}")
print(f"reduction/sigma, short gap outermost: {reduction:.6f}")
print(f"reduction/sigma, long gap outermost: {other_cut:.6f}")
print(f"reduction/sigma, outer planes shifted inward: {relaxed:.6f}")
print(f"reduction/sigma at minimum energy per added bilayer: {best.x:.5f}")
print("point-ion potential steps in units of 4 pi sigma R1:")
print(f"  full outer planes, 2 and 3 bilayers: "
      f"{ion_bare[0]:.4f}, {ion_bare[1]:.4f}")
print(f"  quarter vacancies, 2 and 3 bilayers: "
      f"{ion_vacant[0]:.4f}, {ion_vacant[1]:.4f}")
print("ZnO inputs (rough typical values):")
print(f"  a = {a_nm} nm, c = {c_nm} nm, u = {u_real}")
print(f"  gap = {gap_eV} eV, static dielectric constant = {eps}")
print(f"  electron mass = {mass_ratio} m, temperature = {temp} K")
print(f"area per surface ion: {area*1e14:.5f} nm2")
print(f"R1, R2 in ideal ratio: {short*1e7:.4f}, {long*1e7:.4f} nm")
print(f"plane charge sigma: {sigma*to_uC:.1f} uC/cm2")
print(f"required reduction delta: {delta*to_uC:.1f} uC/cm2")
print(f"required reduction delta/e: {full_density:.3e} cm^-2")
print(f"reduction per surface cell: {delta*area/e_esu:.4f} e")
print(f"charge left on outer plane: {(sigma-delta)*to_uC:.1f} uC/cm2")
print(f"uncompensated mean field, unscreened: {bare_field/1e6:.1f} MV/cm")
print(f"uncompensated mean field, screened: {bare_field/eps/1e6:.1f} MV/cm")
print(f"uncompensated voltage per bilayer, unscreened: {bare_volt:.2f} V")
print(f"uncompensated voltage per bilayer, screened: {bare_volt/eps:.2f} V")
print(f"thickness where screened voltage reaches gap: {gap_thickness:.3f} nm")
print(f"film of {n_film} bilayers, thickness: {film_nm:.2f} nm")
print(f"  reduction/sigma for zero potential step: {film_zero:.5f}")
print(f"  reduction/sigma for step equal to gap: {film_gap:.5f}")
print(f"reduction/sigma for non-ideal u: {real_reduction:.4f}")
print(f"leftover charge, quarter vacancies: {left_sigma*to_uC:.2f} uC/cm2")
print(f"leftover charge/e: {left_density:.3e} cm^-2")
print(f"leftover screened field: {left_field/1e6:.2f} MV/cm")
print(f"thickness where leftover drops the gap: {left_thickness:.2f} nm")
print(f"one-band tunnelling exponent in leftover field: {exponent:.1f}")
print(f"Fermi energy, all delta in a single subband: {fermi_full:.2f} eV")
print(f"Fermi energy, leftover in a single subband: {fermi_left:.3f} eV")
print(f"thermal energy kT: {const.k*temp/const.e:.4f} eV")
print("success")
```

Printed output:

```
long/short spacing ratio, ideal tetrahedra: 3.0000
reduction/sigma, short gap outermost: 0.250000
reduction/sigma, long gap outermost: 0.750000
reduction/sigma, outer planes shifted inward: 0.250000
reduction/sigma at minimum energy per added bilayer: 0.25000
point-ion potential steps in units of 4 pi sigma R1:
  full outer planes, 2 and 3 bilayers: 1.9996, 2.9990
  quarter vacancies, 2 and 3 bilayers: 0.7498, 0.7497
ZnO inputs (rough typical values):
  a = 0.325 nm, c = 0.52 nm, u = 0.382
  gap = 3.4 eV, static dielectric constant = 8.5
  electron mass = 0.28 m, temperature = 300 K
area per surface ion: 0.09147 nm2
R1, R2 in ideal ratio: 0.0650, 0.1950 nm
plane charge sigma: 350.3 uC/cm2
required reduction delta: 87.6 uC/cm2
required reduction delta/e: 5.466e+14 cm^-2
reduction per surface cell: 0.5000 e
charge left on outer plane: 262.7 uC/cm2
uncompensated mean field, unscreened: 989.1 MV/cm
uncompensated mean field, screened: 116.4 MV/cm
uncompensated voltage per bilayer, unscreened: 25.72 V
uncompensated voltage per bilayer, screened: 3.03 V
thickness where screened voltage reaches gap: 0.292 nm
film of 38 bilayers, thickness: 9.69 nm
  reduction/sigma for zero potential step: 0.25503
  reduction/sigma for step equal to gap: 0.24749
reduction/sigma for non-ideal u: 0.2360
leftover charge, quarter vacancies: 4.90 uC/cm2
leftover charge/e: 3.061e+13 cm^-2
leftover screened field: 6.52 MV/cm
thickness where leftover drops the gap: 5.22 nm
one-band tunnelling exponent in leftover field: 34.8
Fermi energy, all delta in a single subband: 4.67 eV
Fermi energy, leftover in a single subband: 0.262 eV
thermal energy kT: 0.0259 eV
success
```
